# Why NiSi can be missing between Ni2Si and silicon: test program

```python
"""
Result under test: in Ni / Ni2Si / NiSi / Si with mobile Ni, the NiSi layer
shrinks whenever the Ni2Si thickness x1 is below
    x1_crit = P1*L2/(2*P2) - L1,
because its consumption J1 exceeds its supply 2*J2.
x1, x2 : thickness of Ni2Si and NiSi (nm)
J1, J2 : Ni flux through Ni2Si and NiSi (atoms/nm^2/s), J = P/(x+L)
P      : diffusivity times concentration difference (atoms/nm/s)
L      : thickness at which diffusion and interface resistances are equal (nm)
v1, v2 : volume per formula unit of Ni2Si and NiSi (nm^3); v_ni for a Ni atom
Parameters are round model values in the rough regime of Ni silicides at 573 K.
"""
import numpy as np
from scipy.constants import k as k_boltzmann, e as e_charge
from scipy.integrate import solve_ivp
from scipy.optimize import minimize_scalar

P1, L1, P2, L2 = 150.0, 5.0, 10.0, 10.0
v1, v2, v_ni = 0.033, 0.024, 0.011
T = 573.0
kB = k_boltzmann / e_charge


def flux1(x1):
    return P1 / (x1 + L1)


def flux2(x2, barrier=L2):
    return P2 / (x2 + barrier)


def rates(t, x, barrier=L2):
    j1, j2 = flux1(x[0]), flux2(x[1], barrier)
    return [v1 * (j1 - j2), v2 * (2 * j2 - j1)]


x1_crit = P1 * L2 / (2 * P2) - L1
h_crit = 2 * v_ni * x1_crit / v1

# --- Series law for the flux, against the steady state of a hopping chain
sites, spacing, D, k_in, k_out, dC = 41, 0.5, 7.0, 0.9, 0.4, 0.3
hop = D / spacing
A = np.zeros((sites, sites))
b = np.zeros(sites)
for i in range(sites - 1):
    A[i, i] += hop
    A[i, i + 1] -= hop
    A[i + 1, i + 1] += hop
    A[i + 1, i] -= hop
A[0, 0] += k_in
b[0] = k_in * dC
A[-1, -1] += k_out
chain_flux = k_out * np.linalg.solve(A, b)[-1]
L_chain = D * (1 / k_in + 1 / k_out)
assert abs(chain_flux / (D * dC / ((sites - 1) * spacing + L_chain)) - 1) < 1e-9

# --- Atom balance, against a column of Si atoms carrying 2, 1 or 0 Ni atoms
column = [2] * 300 + [1] * 900 + [0] * 2000
n_arrive, n_pass, n_si = 400, 150, 30
events = ["convert"] * (n_arrive - n_pass) + ["pass"] * n_pass + ["si"] * n_si
np.random.default_rng(1).shuffle(events)
for event in events:
    if event == "convert":        # Ni + NiSi -> Ni2Si
        column[column.index(1)] = 2
    elif event == "pass":         # Ni + Si -> NiSi
        column[column.index(0)] = 1
    else:                         # Si + Ni2Si -> 2 NiSi
        edge = column.index(1)
        column.pop()
        column.insert(edge, 1)
        column[edge - 1] = 1
assert column.count(2) - 300 == n_arrive - n_pass - n_si
assert column.count(1) - 900 == 2 * (n_pass + n_si) - n_arrive


# --- Full time-dependent diffusion in both layers with moving boundaries
def full_diffusion(eps, x1_start, x2_start, stop_thickness=None, n=21):
    """eps: width of the homogeneity range, excess Ni per formula unit."""
    C1, C2 = eps / v1, eps / v2
    D1, D2 = P1 / C1, P2 / C2
    k1, k2 = 2 * D1 / L1, 2 * D2 / L2
    xi = np.linspace(0, 1, n)
    h = xi[1]

    def boundary(s):
        c1, c2 = s[:n], s[n:2 * n]
        in1, out1 = k1 * (C1 - c1[0]), k1 * c1[-1]
        in2, out2 = k2 * (C2 - c2[0]), k2 * c2[-1]
        convert = (out1 - in2) / (1 - v2 * c2[0])
        return in1, out1, in2, out2, convert

    def layer(c, x, diff, f_left, f_right, speed):
        g = np.empty(n + 2)
        g[1:-1] = c
        g[0] = c[1] + 2 * h * x * f_left / diff
        g[-1] = c[-2] - 2 * h * x * f_right / diff
        second = (g[2:] - 2 * g[1:-1] + g[:-2]) / h**2
        first = (g[2:] - g[:-2]) / (2 * h)
        return diff / x**2 * second + speed / x * first

    def rhs(t, s):
        c1, c2, x1, x2 = s[:n], s[n:2 * n], s[-2], s[-1]
        in1, out1, in2, out2, convert = boundary(s)
        grow1, eat2, grow2 = v1 * convert, v2 * convert, v2 * out2
        d1 = layer(c1, x1, D1, in1, out1 + grow1 * c1[-1], xi * grow1)
        d2 = layer(c2, x2, D2, in2, out2 + grow2 * c2[-1],
                   (1 - xi) * eat2 + xi * grow2)
        return np.concatenate([d1, d2, [grow1, grow2 - eat2]])

    def stop(t, s):
        if stop_thickness is not None:
            return s[-1] - stop_thickness
        out2, convert = boundary(s)[3:]
        return out2 - convert
    stop.terminal = True
    j1, j2 = flux1(x1_start), flux2(x2_start)
    start = np.concatenate([
        C1 - j1 / k1 - xi * x1_start * j1 / D1,
        C2 - j2 / k2 - xi * x2_start * j2 / D2, [x1_start, x2_start]])
    sol = solve_ivp(rhs, (0, 1e5), start, method="Radau", events=stop,
                    rtol=1e-7, atol=1e-10)
    assert sol.status == 1
    return sol.t[-1], sol.y[-2, -1], sol.y[-1, -1]


turn_error = []
for eps in (0.01, 0.005):
    _, xa, xb = full_diffusion(eps, 20.0, 45.0)
    turn_error.append((xb + L2) / (2 * P2 / P1 * (xa + L1)) - 1)
    if eps == 0.01:
        x1_turn, x2_turn = xa, xb
assert abs(turn_error[0]) < 0.04
assert 1.6 < turn_error[0] / turn_error[1] < 2.5


# --- Fate of NiSi seeds
def follow_seed(x1_start, x2_start, floor=0.0):
    def gone(t, x):
        return x[1] - floor
    gone.terminal, gone.direction = True, -1

    def turning(t, x):
        return 2 * flux2(x[1]) - flux1(x[0])
    turning.terminal, turning.direction = True, 1
    sol = solve_ivp(rates, (0, 1e5), [x1_start, x2_start],
                    events=[gone, turning], rtol=1e-9, atol=1e-11)
    assert sol.status == 1
    return sol.t[-1], sol.y[0, -1], sol.y[1, -1]


seed_x1, seed_x2 = 20.0, 2.0
seed_time, seed_x1_end, seed_left = follow_seed(seed_x1, seed_x2)
assert abs(seed_left) < 1e-7 and seed_x1_end < x1_crit
t_simple = follow_seed(seed_x1, seed_x2, floor=0.1)[0]
t_full = full_diffusion(0.01, seed_x1, seed_x2, stop_thickness=0.1)[0]
assert abs(t_full / t_simple - 1) < 0.04

low, high = 1.0, 60.0
for _ in range(22):
    mid = (low + high) / 2
    if follow_seed(seed_x1, mid)[2] < 1e-8:
        low = mid
    else:
        high = mid
seed_limit = (low + high) / 2
back = solve_ivp(lambda x1, x2: [v2 / v1 * (2 * flux2(x2[0]) - flux1(x1))
                                 / (flux1(x1) - flux2(x2[0]))],
                 (x1_crit, seed_x1), [0.0], rtol=1e-10, atol=1e-12)
assert abs(back.y[0, -1] - seed_limit) < 0.01

# Without a sizable interface barrier the same thin layer grows
small_barrier = 0.1
free = solve_ivp(lambda t, x: rates(t, x, small_barrier), (0, 0.1),
                 [seed_x1, 0.01], rtol=1e-9, atol=1e-12)
assert free.y[1, -1] > 0.01
x1_crit_free = P1 * small_barrier / (2 * P2) - L1
assert x1_crit_free < 0

# --- Late-time thickness ratio, against long integration
q = [v1 * P1, v2 * P1 - v1 * P2, -2 * v2 * P2]
ratio = max(np.roots(q).real)
late = solve_ivp(rates, (0, 1e13), [100.0, 5.0], method="Radau",
                 rtol=1e-8, atol=1e-8)
assert abs(late.y[1, -1] / late.y[0, -1] / ratio - 1) < 1e-3


# --- Anneal of a finite Ni film by small time steps
def anneal(h_ni, to_end=False, dt=0.05):
    ni, x1, x2, t = h_ni / v_ni, 0.0, 0.0, 0.0
    onset, spent = None, None
    while True:
        j1 = flux1(x1) if ni > 0 else 0.0
        j2 = flux2(x2)
        if x2 == 0 and 2 * j2 <= j1:
            j2 = j1 / 2           # direct growth of Ni2Si on Si
        x1 += v1 * (j1 - j2) * dt
        x2 = max(0.0, x2 + v2 * (2 * j2 - j1) * dt)
        ni -= j1 * dt
        t += dt
        if onset is None and x2 > 0:
            onset = x1
        if spent is None and ni <= 0:
            spent = (t, x1, x2)
            if not to_end:
                return onset, spent, None
        if x1 <= 0:
            return onset, spent, (t, x2)


thin_h = 30.0
thin_onset, thin_spent, thin_end = anneal(thin_h, to_end=True)
thin_x1 = v1 * thin_h / (2 * v_ni)
thin_final = 2 * v2 * thin_x1 / v1
t_supply = (thin_x1**2 / 2 + L1 * thin_x1) / (v1 * P1 / 2)
t_convert = (thin_final**2 / 2 + L2 * thin_final) / (2 * v2 * P2)
assert thin_spent[2] == 0
assert abs(thin_spent[1] / thin_x1 - 1) < 5e-3
assert abs(thin_spent[0] / t_supply - 1) < 5e-3
assert abs(thin_end[1] / thin_final - 1) < 5e-3
assert abs((thin_end[0] - thin_spent[0]) / t_convert - 1) < 5e-3
assert anneal(0.98 * h_crit)[1][2] == 0
assert anneal(1.02 * h_crit)[1][2] > 0
thick = {}
for h_ni in (60.0, 120.0):
    onset, spent, _ = anneal(h_ni)
    assert abs(onset - x1_crit) < 0.05
    balance_line = 2 * P2 / P1 * (spent[1] - x1_crit)
    assert 0 < spent[2] < balance_line
    thick[h_ni] = (spent, balance_line)

# --- Size of neglected effects
si_fraction = 0.10
x1_crit_si = P1 * L2 / (2 * P2 * (1 + si_fraction)) - L1
dE = 0.2


def crit_at(temp):
    return (x1_crit + L1) * np.exp(dE / kB * (1 / temp - 1 / T)) - L1


reaction_energy = 0.3
g_drive = reaction_energy / (2 * v2)
nuclei = []
for gamma in (1.0, 2.0):
    barrier = 16 * np.pi * gamma**3 / (3 * g_drive**2)
    top = minimize_scalar(lambda r: 4 / 3 * np.pi * r**3 * g_drive
                          - 4 * np.pi * r**2 * gamma,
                          bounds=(0, 3 * gamma / g_drive), method="bounded")
    assert abs(-top.fun / barrier - 1) < 1e-6
    nuclei.append((gamma, barrier, 2 * gamma / g_drive))

print(f"P1, P2 = {P1:.0f}, {P2:.0f} atoms/(nm s)")
print(f"L1, L2 = {L1:.0f}, {L2:.0f} nm")
print(f"volumes Ni2Si, NiSi, Ni = {v1:.3f}, {v2:.3f}, {v_ni:.3f} nm^3")
print(f"temperature = {T:.0f} K, kT = {kB*T:.4f} eV")
print(f"J1 at x1=0 = {flux1(0):.2f} atoms/(nm^2 s)")
print(f"J2 at x2=0 = {flux2(0):.2f} atoms/(nm^2 s)")
print(f"critical Ni2Si thickness = {x1_crit:.1f} nm = {10*x1_crit:.0f} angstrom")
print(f"critical Ni film thickness = {h_crit:.1f} nm")
for x in (10.0, 40.0, 70.0, 100.0):
    print(f"x1={x:.0f} nm, x2=0: J1={flux1(x):.3f}, 2*J2={2*flux2(0):.3f} "
          f"atoms/(nm^2 s), 2*J2-J1 gives {rates(0, [x, 0.0])[1]:+.4f} nm/s")
print(f"seed: x1={seed_x1:.0f} nm, x2={seed_x2:.0f} nm, initial rate "
      f"{rates(0, [seed_x1, seed_x2])[1]:+.4f} nm/s")
print(f"seed gone after {seed_time:.1f} s, at x1 = {seed_x1_end:.2f} nm")
print(f"thickest seed that vanishes from x1=20 nm: {seed_limit:.2f} nm")
print(f"barrier length L2 cut to {small_barrier:.1f} nm: formula gives "
      f"x1_crit = {x1_crit_free:.2f} nm (none)")
print(f"slope of balance line x2 against x1 = {2*P2/P1:.4f}")
print(f"late-time ratio x2/x1 = {ratio:.4f}")
print(f"{thin_h:.0f} nm Ni: Ni2Si when Ni is spent = {thin_x1:.1f} nm")
print(f"  NiSi at that time (stepped) = {thin_spent[2]:.2f} nm")
print(f"  time to spend Ni = {t_supply:.0f} s")
print(f"  final NiSi = {thin_final:.1f} nm, further time = {t_convert:.0f} s")
for h_ni, (spent, line) in thick.items():
    print(f"{h_ni:.0f} nm Ni: spent at {spent[0]:.0f} s, Ni2Si {spent[1]:.1f} nm, "
          f"NiSi {spent[2]:.2f} nm, balance line {line:.2f} nm")
print("homogeneity range used for storage check = 0.010 Ni per formula unit")
print(f"full diffusion, 45 nm seed turns at x1={x1_turn:.1f}, x2={x2_turn:.2f} nm")
print(f"  deviation of x2+L2 from balance = {100*turn_error[0]:+.2f} %")
print(f"  same with half the range = {100*turn_error[1]:+.2f} %")
print(f"  change of 2 nm seed's shrink time to 0.1 nm = "
      f"{100*(t_full/t_simple-1):+.2f} %")
print(f"Si flux {100*si_fraction:.0f} % of J2: x1_crit = {x1_crit_si:.1f} nm")
print(f"activation energy difference (J2 barrier minus P1) = {dE:.1f} eV, L1 fixed")
print(f"  x1_crit at 523 K = {crit_at(523.0):.1f} nm, "
      f"at 623 K = {crit_at(623.0):.1f} nm")
print(f"energy of Ni2Si + Si -> 2 NiSi (rough) = {reaction_energy:.1f} eV, "
      f"density {g_drive:.2f} eV/nm^3")
for gamma, barrier, radius in nuclei:
    print(f"  interface energy {gamma:.0f} eV/nm^2: nucleation barrier "
          f"{barrier:.2f} eV = {barrier/(kB*T):.1f} kT, radius {radius:.2f} nm")
print("finished without a failed check")
```

Printed output:

```
P1, P2 = 150, 10 atoms/(nm s)
L1, L2 = 5, 10 nm
volumes Ni2Si, NiSi, Ni = 0.033, 0.024, 0.011 nm^3
temperature = 573 K, kT = 0.0494 eV
J1 at x1=0 = 30.00 atoms/(nm^2 s)
J2 at x2=0 = 1.00 atoms/(nm^2 s)
critical Ni2Si thickness = 70.0 nm = 700 angstrom
critical Ni film thickness = 46.7 nm
x1=10 nm, x2=0: J1=10.000, 2*J2=2.000 atoms/(nm^2 s), 2*J2-J1 gives -0.1920 nm/s
x1=40 nm, x2=0: J1=3.333, 2*J2=2.000 atoms/(nm^2 s), 2*J2-J1 gives -0.0320 nm/s
x1=70 nm, x2=0: J1=2.000, 2*J2=2.000 atoms/(nm^2 s), 2*J2-J1 gives +0.0000 nm/s
x1=100 nm, x2=0: J1=1.429, 2*J2=2.000 atoms/(nm^2 s), 2*J2-J1 gives +0.0137 nm/s
seed: x1=20 nm, x2=2 nm, initial rate -0.1040 nm/s
seed gone after 22.0 s, at x1 = 23.42 nm
thickest seed that vanishes from x1=20 nm: 23.94 nm
barrier length L2 cut to 0.1 nm: formula gives x1_crit = -4.25 nm (none)
slope of balance line x2 against x1 = 0.1333
late-time ratio x2/x1 = 0.1236
30 nm Ni: Ni2Si when Ni is spent = 45.0 nm
  NiSi at that time (stepped) = 0.00 nm
  time to spend Ni = 500 s
  final NiSi = 65.5 nm, further time = 5826 s
60 nm Ni: spent at 1814 s, Ni2Si 88.9 nm, NiSi 1.64 nm, balance line 2.52 nm
120 nm Ni: spent at 6737 s, Ni2Si 171.8 nm, NiSi 11.87 nm, balance line 13.58 nm
homogeneity range used for storage check = 0.010 Ni per formula unit
full diffusion, 45 nm seed turns at x1=100.6, x2=4.05 nm
  deviation of x2+L2 from balance = -0.21 %
  same with half the range = -0.10 %
  change of 2 nm seed's shrink time to 0.1 nm = -0.28 %
Si flux 10 % of J2: x1_crit = 63.2 nm
activation energy difference (J2 barrier minus P1) = 0.2 eV, L1 fixed
  x1_crit at 523 K = 105.5 nm, at 623 K = 49.2 nm
energy of Ni2Si + Si -> 2 NiSi (rough) = 0.3 eV, density 6.25 eV/nm^3
  interface energy 1 eV/nm^2: nucleation barrier 0.43 eV = 8.7 kT, radius 0.32 nm
  interface energy 2 eV/nm^2: nucleation barrier 3.43 eV = 69.5 kT, radius 0.64 nm
finished without a failed check
```
